# Static negative capacitance in a ferroelectric–dielectric gate stack: the two-cell model

## Statement

A ferroelectric film of thickness $l_f$ lies on an inner electrode, and below this electrode lies a linear capacitor of capacitance $C_d$ per area. The film has the field–polarisation law $E=\alpha P+\beta P^3$ with $\alpha<0$ and $\beta>0$. A voltage $V$ is applied across the whole stack. All capacitances and charges below are per area.

1. **Capacitance.** In the uniform state at $P=0$,
$$\frac1C=\alpha l_f+\frac1{C_d}.$$

2. **Stability.** Let the film consist of two equal cells, and let $\kappa$ be the coupling that opposes a difference between their polarisations. If
$$|\alpha|\,l_f<\frac1{C_d}\qquad\text{and}\qquad \kappa>|\alpha| ,$$
the energy has one minimum at every $V$, this minimum is uniform, and a quasi-static sweep shows no hysteresis. If either inequality is reversed, the uniform state at $P=0$ is unstable.

3. **Gain.** Under these two conditions $C>C_d$, and the voltage $V_d$ on the linear capacitor responds at $V=0$ with
$$\frac{dV_d}{dV}=\frac{C}{C_d}=\frac{1}{1-|\alpha|l_fC_d}>1 .$$

4. **Swing.** Let the linear part be a gate oxide $C_{ox}$ in series with a semiconductor $C_s$. The subthreshold swing at $P=0$ is
$$S=\frac{k_BT}{e}\ln10\left[1+\frac{C_s}{C_{ox}}-|\alpha|l_fC_s\right].$$
Without the oxide, $1/C_{ox}=0$, and the bracket becomes $1-|\alpha|l_fC_s$.

The first inequality concerns the uniform mode, the second the splitting into domains. A single cell has no splitting mode, so two cells are the smallest model that can test both.

## Model and conventions

The symbol $P$ denotes the normal component of the displacement in the ferroelectric, which equals the free charge per area on the top electrode. The linear background response of the film is thus contained in $\alpha$ and $\beta$.

The two cells cover equal areas and carry $P_1$ and $P_2$. The inner electrode is an equipotential with no net charge, so the linear capacitor carries the mean charge $Q=(P_1+P_2)/2$. The energy per area, with the work of the voltage source included, is
$$G=\frac{l_f}{2}\sum_{i=1}^{2}\left(\frac{\alpha}{2}P_i^2+\frac{\beta}{4}P_i^4\right)+\frac{\kappa l_f}{8}(P_1-P_2)^2+\frac{Q^2}{2C_d}-VQ .$$

Three scales remove the units: the polarisation $P_s=\sqrt{|\alpha|/\beta}$, at which the field in a uniform film vanishes, the voltage $V_s=P_s/C_d$, and the energy $P_s^2/C_d$. Define
$$u=|\alpha|l_fC_d,\quad k=\kappa l_fC_d,\quad w=\frac{V}{V_s},\quad x=\frac{P_1+P_2}{2P_s},\quad y=\frac{P_1-P_2}{2P_s}.$$
Here $x$ is the uniform mode and $y$ the domain mode. Since $V_d=Q/C_d=V_sx$, the number $x$ is also the internal voltage in units of $V_s$.

With $P_1=P_s(x+y)$ and $P_2=P_s(x-y)$, the energy in units of $P_s^2/C_d$ is
$$g=\frac{1-u}{2}x^2+\frac{k-u}{2}y^2+\frac u4\left(x^4+6x^2y^2+y^4\right)-wx .$$
The voltage couples to $x$ alone. The linear capacitor adds stiffness to $x$, and the coupling adds stiffness to $y$.

## Parameters of the example

The example is a model gate stack. Its ferroelectric has the assumed values $|\alpha|=$ 1.5 × 10⁹ m/F, $P_s=$ 0.2 C/m² and $\kappa=$ 2 × 10⁹ m/F, and its thickness is 5 nm. The linear layer is 1 nm thick and has an assumed relative permittivity of 10. Then:

| Quantity | Value |
|---|---|
| $C_d$ | 0.0885 F/m² |
| $1/C_d$ | 11.3 m²/F |
| $\lvert\alpha\rvert l_f$ | 7.50 m²/F |
| $u$ | 0.664 |
| $k$ | 0.885 |
| $V_s$ | 2.26 V |

Both stability conditions, $u<1$ and $k>u$, are met.

## Proof of stability

At $w=0$ the point $x=y=0$ is stationary. The second derivatives there are
$$g_{xx}=1-u,\qquad g_{yy}=k-u,\qquad g_{xy}=0 .$$
If $u>1$, the energy falls along $x$. If $k<u$, it falls along $y$. In either case the uniform state at $P=0$ is unstable. In the example the two curvatures are 0.336 and 0.221.

Now let $u<1$ and $k>u$. The quadratic part of $g$ is positive definite. The quartic part equals
$$\frac u8\left[(x+y)^4+(x-y)^4\right],$$
a sum of convex functions. The term $-wx$ is linear. Hence $g$ is strictly convex, and it grows without bound in every direction, so it has one minimum for each $w$.

The energy is unchanged when $y$ is replaced by $-y$. A single minimum must be mapped onto itself by this replacement, so it lies at $y=0$. The equilibrium state is therefore a single-valued function of the voltage, which excludes hysteresis in a quasi-static sweep.

## Closed solution at any voltage

At $y=0$ the condition $g_x=0$ reads
$$w=(1-u)x+u x^3 .$$
For $0<u<1$ the real solution of this cubic is
$$x(w)=2\sqrt{\frac{1-u}{3u}}\;\sinh\!\left[\frac13\,\operatorname{arsinh}\!\left(\frac{3w}{2(1-u)}\sqrt{\frac{3u}{1-u}}\right)\right].$$
To verify it, write $x=2\sqrt{(1-u)/(3u)}\,\sinh\theta$ and use $4\sinh^3\theta+3\sinh\theta=\sinh3\theta$.

Differentiation of the cubic gives the differential gain
$$\frac{dV_d}{dV}=\frac{dx}{dw}=\frac{1}{1-u+3ux^2}.$$
At $x=0$ this is $1/(1-u)$. The charge is $Q=C_dV_d$, so the capacitance is $C=dQ/dV=C_d\,dx/dw$, and at $x=0$
$$C=\frac{C_d}{1-u},\qquad \frac1C=\frac1{C_d}-|\alpha|l_f=\alpha l_f+\frac1{C_d}.$$
This proves the first and third statements. The example has a gain of 2.98 and a capacitance of 0.264 F/m².

The voltage across the ferroelectric is
$$V-V_d=V_s(w-x)=-V_s\,u\,x(1-x^2).$$
For $0<x<1$ it is opposite in sign to the charge, and the internal voltage exceeds the applied one. Since $x=1$ at $w=1$ and $x$ rises with $w$, this range is $0<V<V_s$.

The differential gain exceeds 1 in a narrower range. It equals 1 at $x^2=1/3$, which is reached at
$$V_1=\frac{V_s}{\sqrt3}\left(1-\frac{2u}{3}\right).$$
In the example $V_1=$ 0.727 V.

The next table compares the linear result $V_d=V/(1-u)$ with the closed solution.

| $V$ (V) | $V_d$, linear (V) | $V_d$, closed solution (V) | Differential gain |
|---|---|---|---|
| 0.1 | 0.298 | 0.288 | 2.71 |
| 0.5 | 1.49 | 1.05 | 1.31 |
| 1.0 | 2.98 | 1.55 | 0.788 |

In the last row the differential gain is below 1, while the internal voltage still exceeds the applied voltage. The first follows from $V>V_1$, the second from $V<V_s$.

## What happens when a condition fails

**Too thick a film.** Keep $k>u$ but let $u>1$. At $w=0$ the uniform states $x=\pm\sqrt{(u-1)/u}$ are minima: there $g_{xx}=2(u-1)$ and $g_{yy}=k-u+3(u-1)$ are both positive, and $g_{xy}=0$. The curve $w(x)$ now has a falling section between $x=\pm\sqrt{(u-1)/(3u)}$, where $g_{xx}<0$. A state on one outer branch persists until the turning point, so the loop has the half-width
$$V_c=V_s\,\frac{2(u-1)}{3}\sqrt{\frac{u-1}{3u}} .$$
With a film of 20 nm on the same linear layer, $u=$ 2.66 and $V_c=$ 1.14 V.

**Too weak a coupling.** Now let $k<u<1$. At $w=0$ and fixed $y$, every term in $g$ that contains $x$ is non-negative, so the minimum has $x=0$. The remaining energy in $y$ is lowest at
$$y^2=1-\frac ku .$$
These are two domains of opposite polarisation. Since $g_{xy}=6uxy$ vanishes at $x=0$, the response of $x$ to a small voltage is set by $g_{xx}=1-u+3uy^2$ alone, and
$$\frac{dV_d}{dV}=\frac{1}{1+2u-3k}.$$
The gain exceeds 1 if $k>2u/3$, that is, if $\kappa>2|\alpha|/3$. For smaller $\kappa$ the film acts as a positive series capacitance. At $\kappa=0$ it contributes $+2|\alpha|l_f$ to $1/C$, whereas the uniform state contributes $-|\alpha|l_f$.

With the first film thickness and an assumed weaker coupling of 5 × 10⁸ m/F, the gain is 0.601 instead of 2.98. The inequality $|\alpha|l_f<1/C_d$ is the same in both cases. It does not by itself secure the uniform state.

## Comparison with the general statement

Divide the film into $N$ equal cells with polarisations $P_i$. Let the coupling energy be $(l_f/2N)\sum_{ij}K_{ij}P_iP_j$, where $K$ is symmetric and positive semidefinite, and let it vanish for a uniform film, so that $\sum_jK_{ij}=0$. The matrix of second derivatives of $G$ at $P_i=0$, multiplied by $N$, is
$$H_{ij}=\alpha l_f\,\delta_{ij}+l_fK_{ij}+\frac{1}{NC_d}.$$
The uniform vector is an eigenvector with eigenvalue $\alpha l_f+1/C_d$. On vectors orthogonal to it the last term gives zero, and the eigenvalues are $(\alpha+\kappa_j)l_f$, where $\kappa_j$ are the other $N-1$ eigenvalues of $K$.

The convexity argument carries over: the quartic energy is a sum of terms $P_i^4$. If $|\alpha|l_f<1/C_d$ and every $\kappa_j>|\alpha|$, the minimum is unique. The uniform solution satisfies all equilibrium conditions, because the coupling exerts no force on it, so it is this minimum.

| Item | $N$ cells | Two cells |
|---|---|---|
| $1/C$ at $P=0$ | $\alpha l_f+1/C_d$ | $\alpha l_f+1/C_d$ |
| Uniform mode | $\lvert\alpha\rvert l_f<1/C_d$ | $u<1$ |
| Domain modes | all $\kappa_j>\lvert\alpha\rvert$ | $k>u$ |
| Gain at $P=0$ | $1/(1-\lvert\alpha\rvert l_fC_d)$ | $1/(1-u)$ |

Capacitance and gain do not depend on $N$. Refinement into more cells changes the number of domain modes that must be stable.

## Subthreshold swing

Let the linear layer of the example be the gate oxide, so that $C_{ox}$ takes the value of $C_d$ tabulated above. Place a semiconductor under it. Let $\psi$ be the change of its surface potential, and measure $\psi$ and $V$ from the bias at which $P=0$. The semiconductor is modelled as a linear capacitor, so the change of charge is $C_s\psi$. The drain current is taken as proportional to $\exp(e\psi/k_BT)$, and the swing is $S=dV/d(\log_{10}I)$.

The same charge passes through all layers in series. The voltages add to
$$V=\psi+\frac{C_s\psi}{C_{ox}}-|\alpha|l_fC_s\psi+\beta l_f(C_s\psi)^3 .$$
One decade of current requires $\Delta\psi=(k_BT/e)\ln10$. Differentiation at $\psi=0$ therefore gives the fourth statement.

The total linear capacitance in series with the film is now $C_d'=(1/C_{ox}+1/C_s)^{-1}$. In terms of it,
$$S=\frac{k_BT}{e}\ln10\left(1+\frac{C_s}{C_{ox}}\right)\left(1-|\alpha|l_fC_d'\right).$$
The uniform-mode condition is thus the condition $S>0$. A swing below the thermal value $(k_BT/e)\ln10$ requires $|\alpha|l_f>1/C_{ox}$. Together,
$$\frac{1}{C_{ox}}<|\alpha|l_f<\frac1{C_{ox}}+\frac1{C_s}.$$

For an assumed $C_s=$ 0.02 F/m² this window runs from $l_f=$ 7.53 nm to 40.9 nm. The film of 20 nm lies inside it. At 300 K the results are:

| Stack | Swing (mV per decade) |
|---|---|
| Thermal value | 59.5 |
| Oxide and semiconductor, no ferroelectric | 73.0 |
| With the ferroelectric, at $P=0$ | 37.3 |
| With the ferroelectric, mean over five decades from $P=0$ | 37.3 |

The last value includes the cubic term and agrees with the linear formula to within one per cent.

The same film was hysteretic on the linear layer alone, between two metal electrodes. The semiconductor supplies the missing stiffness $1/C_s$. If the operating point at $P=0$ has a larger semiconductor capacitance, stability is lost at
$$C_s=\frac{1}{|\alpha|l_f-1/C_{ox}},$$
which is 0.0535 F/m² in the example. A swing below the thermal value and stability for arbitrarily large $C_s$ exclude each other in this model, since the first needs $|\alpha|l_f>1/C_{ox}$ and the second needs $|\alpha|l_f\le1/C_{ox}$.